**Internal couplings of equivalent spins and the composite-spin reduction**

The program tests that scalar couplings $J_{ij}$ inside a magnetically equivalent group of spins 1/2 leave the high-temperature NMR signal unchanged, and that the signal is a sum over composite spins $K$ with multiplicities $g(n,K)$. It asserts the commutators behind the proof, the multiplicities for one to six spins from diagonalization of $\mathbf K^2$, and the constancy of the internal energy along each multiplet for four spins. For A$_2$B, with shifts $\nu_A,\nu_B$ and coupling $J$, it asserts that the closed-form lines reproduce the signal of the full eight-state problem for four parameter sets. For A$_3$B$_2$ with unequal internal couplings it asserts that the composite signal equals that of the full 32-state problem; the printed relative difference is about $6\times10^{-14}$. Raising $J_{AA}$ from 0 to 12 Hz moves the A$_2$B levels but changes the signal by only about $6\times10^{-14}$, which is rounding error. The output also shows where the result fails: unequal outside couplings, selective excitation and detection of different equivalent spins, a dipolar coupling $d$ that splits an A$_2$ line by $3d$, and a thermal state $e^{-bH}$ beyond leading order in $b$.

## Program and output

```python
"""
Result under test: scalar couplings inside a magnetically equivalent group of
spins 1/2 leave the high-temperature NMR signal unchanged, and the signal is
a sum over composite spins K weighted by multiplicities g(n, K).
H is in Hz: H = sum nu_i I_iz + sum J_ij I_i.I_j ; F = total spin.
Signal: S(t) = Tr[F+ U (2 Fx) U^dagger], U = exp(-2 pi i H t).
A2B: two equivalent spins A and one spin B; delta = nu_A - nu_B.
A3B2: three equivalent spins A and two equivalent spins B.
"""
from math import comb
import numpy as np
from scipy.linalg import expm

times = np.linspace(0.0, 0.5, 101)


def spin_matrices(s):
    m = s - np.arange(int(round(2 * s)) + 1)
    plus = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)])


def spin_system(spins):
    dims = [int(round(2 * s)) + 1 for s in spins]
    result = []
    for k, s in enumerate(spins):
        left = np.eye(int(np.prod(dims[:k])))
        right = np.eye(int(np.prod(dims[k + 1:])))
        result.append(np.array([np.kron(np.kron(left, c), right)
                                for c in spin_matrices(s)]))
    return result


def dot(a, b):
    return sum(a[k] @ b[k] for k in range(3))


def cross(a, b):
    return np.array([a[(k + 1) % 3] @ b[(k + 2) % 3]
                     - a[(k + 2) % 3] @ b[(k + 1) % 3] for k in range(3)])


def commutator(a, b):
    return a @ b - b @ a


def hamiltonian(ops, shifts, couplings):
    h = sum(nu * op[2] for nu, op in zip(shifts, ops))
    for (i, j), value in couplings.items():
        h = h + value * dot(ops[i], ops[j])
    return h


def signal(h, initial, detected):
    energy, vec = np.linalg.eigh(h)
    a = vec.conj().T @ initial @ vec
    d = vec.conj().T @ detected @ vec
    phase = np.exp(-2j * np.pi * np.outer(times, energy))
    return ((phase @ (a * d.T)) * phase.conj()).sum(axis=1)


def raising(f):
    return f[0] + 1j * f[1]


def standard_signal(h, ops):
    f = sum(ops)
    return signal(h, 2 * f[0], raising(f))


def relative_change(s0, s1):
    return np.max(abs(s1 - s0)) / np.max(abs(s0))


def multiplicity(n, twice_k):
    low = (n - twice_k) // 2
    return comb(n, low) - (comb(n, low - 1) if low > 0 else 0)


def a2b_lines(nu_a, nu_b, j):
    """Closed-form lines: (label, frequency, intensity), and R, theta."""
    delta = nu_a - nu_b
    rp = np.sqrt(delta**2 - delta * j + 9 * j**2 / 4)
    rm = np.sqrt(delta**2 + delta * j + 9 * j**2 / 4)
    tp = np.arctan2(np.sqrt(2) * j, delta - j / 2) / 2
    tm = np.arctan2(np.sqrt(2) * j, delta + j / 2) / 2
    cp, sp, cm, sm = np.cos(tp), np.sin(tp), np.cos(tm), np.sin(tm)
    q, mid = np.sqrt(2), (nu_a + nu_b) / 2
    lines = [
        ("M=3/2 : upper(1/2)", mid + 0.75 * j - rp / 2, (cp + q * sp)**2),
        ("M=3/2 : lower(1/2)", mid + 0.75 * j + rp / 2, (q * cp - sp)**2),
        ("upper(1/2) : upper(-1/2)", nu_a + rp / 2 - rm / 2,
         (q * cp * cm + sp * (cm + q * sm))**2),
        ("lower(1/2) : upper(-1/2)", nu_a - rp / 2 - rm / 2,
         (-q * sp * cm + cp * (cm + q * sm))**2),
        ("upper(1/2) : lower(-1/2)", nu_a + rp / 2 + rm / 2,
         (-q * cp * sm + sp * (q * cm - sm))**2),
        ("lower(1/2) : lower(-1/2)", nu_a - rp / 2 + rm / 2,
         (q * sp * sm + cp * (q * cm - sm))**2),
        ("upper(-1/2) : M=-3/2", mid - 0.75 * j + rm / 2,
         (q * cm + sm)**2),
        ("lower(-1/2) : M=-3/2", mid - 0.75 * j - rm / 2,
         (cm - q * sm)**2),
        ("K=0 : B spin alone", nu_b, 1.0)]
    return lines, rp, rm, tp, tm


# Commutators for two spins 1, 2 and an outside spin S
three = spin_system([0.5] * 3)
pair = dot(three[0], three[1])
vector_product = cross(three[0], three[1])
for k in range(3):
    assert np.allclose(commutator(pair, three[0][k]), 1j * vector_product[k])
    assert np.allclose(commutator(pair, three[1][k]), -1j * vector_product[k])
h_unequal = hamiltonian(three, [7.0, 4.0, 1.0], {(0, 2): 5.0, (1, 2): 3.0})
expected = 1j * (3.0 * vector_product[2] + 2.0 * dot(vector_product, three[2]))
assert np.allclose(commutator(pair, h_unequal), expected)

# Multiplicities from diagonalization of K^2
for n in range(1, 7):
    group = sum(spin_system([0.5] * n))
    k_squared = np.linalg.eigvalsh(dot(group, group))
    for twice_k in range(n % 2, n + 1, 2):
        k = twice_k / 2
        count = np.sum(abs(k_squared - k * (k + 1)) < 1e-8)
        assert count == (twice_k + 1) * multiplicity(n, twice_k)

# Internal energy is constant along each multiplet (four spins, unequal J)
four = spin_system([0.5] * 4)
internal = hamiltonian(four, [0.0] * 4, {(0, 1): 3.0, (0, 2): -7.0,
                       (0, 3): 5.5, (1, 2): 11.0, (1, 3): 2.0, (2, 3): -4.0})
m_values = np.diag(sum(four)[2]).real
sector = {}
for m in (2, 1, 0, -1, -2):
    index = np.where(abs(m_values - m) < 1e-9)[0]
    sector[m] = np.linalg.eigvalsh(internal[np.ix_(index, index)])
for m in (2, 1):
    assert np.allclose(sector[m], sector[-m])
    for level in sector[m]:
        assert np.min(abs(sector[m - 1] - level)) < 1e-9

# A2B: independence of J_AA and closed-form spectrum
nu_a, nu_b, j_ab, j_aa = 120.0, 100.0, 10.0, 12.0


def h_a2b(internal_j, na=nu_a, nb=nu_b, j1=j_ab, j2=j_ab):
    return hamiltonian(three, [na, na, nb],
                       {(0, 1): internal_j, (0, 2): j1, (1, 2): j2})


h_without, h_with = h_a2b(0.0), h_a2b(j_aa)
change_equivalent = relative_change(standard_signal(h_without, three),
                                    standard_signal(h_with, three))
assert change_equivalent < 1e-10
for na, nb, j in [(120, 100, 10), (35, 50, 8), (60, 57, -9), (90, 20, 6)]:
    lines = a2b_lines(na, nb, j)[0]
    closed = sum(w * np.exp(2j * np.pi * f * times) for _, f, w in lines)
    full = standard_signal(h_a2b(j_aa, na, nb, j, j), three)
    assert relative_change(full, closed) < 1e-10

# One commuting operator, initial or detected, is enough; none is not
f_total = sum(three)
f_plus = raising(f_total)
rng = np.random.default_rng(4)
random_matrix = rng.normal(size=(8, 8)) + 1j * rng.normal(size=(8, 8))
random_state = random_matrix + random_matrix.conj().T
for start, detect in [(random_state, f_plus), (f_total[0], random_matrix)]:
    assert relative_change(signal(h_without, start, detect),
                           signal(h_with, start, detect)) < 1e-10
change_selective = relative_change(
    signal(h_without, three[0][0], raising(three[1])),
    signal(h_with, three[0][0], raising(three[1])))
assert change_selective > 0.05

# Equal shifts but unequal outside couplings: J_AA' becomes visible
j_second = 2.0
change_inequivalent = relative_change(
    standard_signal(h_a2b(0.0, j2=j_second), three),
    standard_signal(h_a2b(j_aa, j2=j_second), three))
assert change_inequivalent > 0.01

# Dipolar coupling inside an A2 group splits its line by 3d
two = spin_system([0.5] * 2)
dipolar_d = 10.0
h_dipolar = hamiltonian(two, [nu_a] * 2, {(0, 1): j_aa}) + dipolar_d * (
    3 * two[0][2] @ two[1][2] - dot(two[0], two[1]))
doublet = sum(2 * np.exp(2j * np.pi * (nu_a + sign * 1.5 * dipolar_d) * times)
              for sign in (1, -1))
assert relative_change(standard_signal(h_dipolar, two), doublet) < 1e-10
dipolar_levels = np.linalg.eigvalsh(
    (h_dipolar - nu_a * sum(two)[2] - j_aa * dot(two[0], two[1])))
dipolar_splitting = 2 * (dipolar_levels[-1] - dipolar_levels[0])

# Full thermal state exp(-bH), then a 90 degree pulse:
# the relative signal change due to J_AA is of order b
pulse = expm(-0.5j * np.pi * f_total[1])


def thermal_signal(h, b):
    rho = expm(-b * h)
    rho = rho / np.trace(rho)
    return signal(h, pulse @ rho @ pulse.conj().T, f_plus)


thermal_b = [1e-3, 1e-4]
thermal_change = [relative_change(thermal_signal(h_without, b),
                                  thermal_signal(h_with, b))
                  for b in thermal_b]
assert thermal_change[1] > 1e-5
assert 9 < thermal_change[0] / thermal_change[1] < 11

# A3B2: product space with unequal internal couplings against composite spins
five = spin_system([0.5] * 5)
outer = {(a, b): j_ab for a in range(3) for b in (3, 4)}
inner = {(0, 1): 3.0, (0, 2): -7.0, (1, 2): 15.0, (3, 4): -11.0}
shifts = [nu_a] * 3 + [nu_b] * 2
h_outer = hamiltonian(five, shifts, outer)
h_inner = hamiltonian(five, [0.0] * 5, inner)
assert np.allclose(commutator(h_inner, h_outer), 0)
assert np.allclose(commutator(h_inner, sum(five)[0]), 0)
full_signal = standard_signal(h_outer + h_inner, five)
composite_signal = np.zeros(len(times), complex)
table, largest_composite = [], 0
for twice_ka in (3, 1):
    for twice_kb in (2, 0):
        g = multiplicity(3, twice_ka) * multiplicity(2, twice_kb)
        ops = spin_system([twice_ka / 2, twice_kb / 2])
        h = hamiltonian(ops, [nu_a, nu_b], {(0, 1): j_ab})
        composite_signal += g * standard_signal(h, ops)
        fp = raising(sum(ops))
        strength = np.trace(fp.conj().T @ fp).real
        table.append((twice_ka / 2, twice_kb / 2, g, len(h), g * strength))
        counts = np.unique(np.round(2 * np.diag(sum(ops)[2]).real),
                           return_counts=True)[1]
        largest_composite = max(largest_composite, counts.max())
change_composite = relative_change(full_signal, composite_signal)
assert change_composite < 1e-10
assert sum(row[2] * row[3] for row in table) == 2**5
total_a3b2 = sum(row[4] for row in table)
assert abs(total_a3b2 - 5 * 2**4) < 1e-9
largest_full = np.unique(np.round(2 * np.diag(sum(five)[2]).real),
                         return_counts=True)[1].max()

# Printed results
lines, r_plus, r_minus, theta_plus, theta_minus = a2b_lines(nu_a, nu_b, j_ab)
print(f"A2B input: nu_A={nu_a:.1f}, nu_B={nu_b:.1f}, J={j_ab:.1f} Hz")
for value, h in [(0.0, h_without), (j_aa, h_with)]:
    print(f"A2B levels (Hz) for J_AA = {value:.1f} Hz:")
    print("  " + " ".join(f"{e:.3f}" for e in np.linalg.eigvalsh(h)))
print(f"R+ = {r_plus:.4f} Hz, R- = {r_minus:.4f} Hz")
print(f"theta+ = {np.degrees(theta_plus):.3f} deg, "
      f"theta- = {np.degrees(theta_minus):.3f} deg")
print("A2B lines: states, frequency (Hz), intensity (no unit)")
for label, frequency, weight in sorted(lines, key=lambda row: row[1]):
    print(f"  {label:26s} {frequency:9.4f} {weight:8.4f}")
print(f"A2B total intensity: {sum(row[2] for row in lines):.4f}")
print("Largest relative signal change at sampled times, J_AA from 0 to "
      f"{j_aa:.1f} Hz (no unit):")
print(f"  A2B, equivalent pair: {change_equivalent:.1e}")
print(f"  A2B, start on spin 1, detect spin 2: {change_selective:.3f}")
print(f"  AA'B, outside J = {j_ab:.1f} and {j_second:.1f} Hz: "
      f"{change_inequivalent:.3f}")
for b, change in zip(thermal_b, thermal_change):
    print(f"  A2B, thermal state, b = {b:.0e} 1/Hz: {change:.3e}")
print(f"A2 dipolar: d = {dipolar_d:.1f} Hz, "
      f"splitting = {dipolar_splitting:.1f} Hz")
print(f"A3B2 input: nu_A={nu_a:.1f}, nu_B={nu_b:.1f}, J={j_ab:.1f} Hz")
print("A3B2 internal J (Hz): " + ", ".join(
    f"{i + 1}-{j + 1}: {v:.1f}" for (i, j), v in inner.items()))
print("A3B2 blocks: K_A, K_B, copies, dimension, total intensity")
for ka, kb, g, dimension, strength in table:
    print(f"  {ka:.1f} {kb:.1f} {g:2d} {dimension:3d} {strength:7.2f}")
print(f"A3B2 total intensity: {total_a3b2:.2f}")
print(f"A3B2 largest fixed-M matrix: product basis {largest_full}, "
      f"composite {largest_composite}")
print(f"A3B2 full against composite signal: {change_composite:.1e}")
print("no test failed")
```

Printed output:

```
A2B input: nu_A=120.0, nu_B=100.0, J=10.0 Hz
A2B levels (Hz) for J_AA = 0.0 Hz:
  -165.000 -76.861 -50.000 -48.139 47.192 50.000 67.808 175.000
A2B levels (Hz) for J_AA = 12.0 Hz:
  -162.000 -73.861 -59.000 -45.139 41.000 50.192 70.808 178.000
R+ = 20.6155 Hz, R- = 28.7228 Hz
theta+ = 21.657 deg, theta- = 14.748 deg
A2B lines: states, frequency (Hz), intensity (no unit)
  lower(-1/2) : M=-3/2         88.1386   0.3685
  lower(1/2) : upper(-1/2)     95.3308   0.5310
  K=0 : B spin alone          100.0000   1.0000
  M=3/2 : upper(1/2)          107.1922   2.1063
  upper(1/2) : upper(-1/2)    115.9464   3.1005
  upper(-1/2) : M=-3/2        116.8614   2.6315
  lower(1/2) : lower(-1/2)    124.0536   1.3627
  M=3/2 : lower(1/2)          127.8078   0.8937
  upper(1/2) : lower(-1/2)    144.6692   0.0058
A2B total intensity: 12.0000
Largest relative signal change at sampled times, J_AA from 0 to 12.0 Hz (no unit):
  A2B, equivalent pair: 6.3e-14
  A2B, start on spin 1, detect spin 2: 1.101
  AA'B, outside J = 10.0 and 2.0 Hz: 1.041
  A2B, thermal state, b = 1e-03 1/Hz: 2.635e-03
  A2B, thermal state, b = 1e-04 1/Hz: 2.636e-04
A2 dipolar: d = 10.0 Hz, splitting = 30.0 Hz
A3B2 input: nu_A=120.0, nu_B=100.0, J=10.0 Hz
A3B2 internal J (Hz): 1-2: 3.0, 1-3: -7.0, 2-3: 15.0, 4-5: -11.0
A3B2 blocks: K_A, K_B, copies, dimension, total intensity
  1.5 1.0  1  12   46.00
  1.5 0.0  1   4   10.00
  0.5 1.0  2   6   22.00
  0.5 0.0  2   2    2.00
A3B2 total intensity: 80.00
A3B2 largest fixed-M matrix: product basis 10, composite 3
A3B2 full against composite signal: 5.6e-14
no test failed
```
